\section*{Hubbard U and charge localization in stretched H2+}

\section{Problem}

Two protons, A and B, are far apart and share one electron. Site A holds $n$ electrons and site B holds $1-n$, with $0\le n\le 1$, all of one spin. An approximate density functional assigns each site the energy $E(n)$, a smooth function with constant positive curvature
\begin{equation}
C=\frac{d^2E}{dn^2}.
\end{equation}
The occupation $n$ means the whole electron number of a site. The distance is at first so large that the sites neither interact nor exchange electrons by hopping.

A +U correction is added on each site. For an $s$ shell with spin occupations $n_\uparrow,n_\downarrow$ and $N=n_\uparrow+n_\downarrow$, it is the Hubbard pair energy minus the fully localized double-counting term:
\begin{equation}
E_U=U n_\uparrow n_\downarrow-\frac U2N(N-1),\qquad U\ge 0.
\label{eq:EU}
\end{equation}

(a) How does the functional without $U$ rank the symmetric state $n=\tfrac12$ against the localized states $n=0$ and $n=1$? (b) What does the correction add? (c) Which charge distribution has the lowest energy for each $U$? (d) How do a finite distance and a small hopping change the answer?

\section{A tempting solution}

Write the site energy as $E(n)=a+bn+\tfrac12Cn^2$. The localized pair has energy $E(0)+E(1)=2a+b+\tfrac12C$. The symmetric pair has energy $2E(\tfrac12)=2a+b+\tfrac14C$. The symmetric state is therefore lower by $C/4$.

Now consider $U$. It describes the repulsion of two electrons on the same site, but the molecule has one electron. There is no pair, so $n_\uparrow n_\downarrow=0$. The double-counting term also counts pairs, and for one electron $N(N-1)/2=0$. Hence $E_U=0$ in every state, and the symmetric state stays lower by $C/4$ whatever the value of $U$.

\section{Where the fault lies}

The first paragraph of that solution is correct. The second puts $N=1$ into a term that belongs to a single site. In the symmetric state each site has $N=\tfrac12$, and
\begin{equation}
\frac{N(N-1)}2=\frac12\cdot\frac12\cdot\left(-\frac12\right)=-\frac18 .
\end{equation}
The expression $N(N-1)/2$ is the number of pairs when $N$ is an integer. Between 0 and 1 it is negative and no longer counts anything. Since it is subtracted in \eqref{eq:EU}, it raises the energy of each half-filled site by $U/8$.

The argument was also inconsistent. It used fractional site occupations to find the gain $C/4$, but an integer electron number to evaluate the correction. Both parts of the energy must be evaluated with the same site occupations.

\section{Solution for distant sites}

\subsection{The gain from curvature}

The coefficients of the quadratic follow from its end points. First, $a=E(0)$. Next, $E(1)-E(0)=b+\tfrac12C$, so $b=E(1)-E(0)-\tfrac12C$. Substitution gives
\begin{align}
E(n)&=E(0)+n\left[E(1)-E(0)\right]-\frac C2n+\frac C2n^2\nonumber\\
&=E(0)+n\left[E(1)-E(0)\right]-\frac C2n(1-n).
\label{eq:site}
\end{align}
The first two terms form the straight line between the integer points. The last term is the sag below that line.

For site B, replace $n$ by $1-n$. The product $n(1-n)$ is unchanged, and the weights $n$ and $1-n$ of the linear parts add to one:
\begin{equation}
E(n)+E(1-n)=E(0)+E(1)-C\,n(1-n).
\label{eq:pair}
\end{equation}
At $n=\tfrac12$ the product is $\tfrac14$. The symmetric state gains $C/4$, made up of $C/8$ on each site.

This gain is an error of the functional. A single electron does not repel itself, so the exact energy of a site with one-electron Hamiltonian $h$ and a fixed normalized orbital $\phi$ is $n\langle\phi|h|\phi\rangle$. The lowest orbital minimizes it for every $n>0$, which makes the exact $E(n)$ linear and $C=0$. The exact distant pair is thus degenerate for all $n$.

\subsection{The cost of the correction}

Insert $N^2=n_\uparrow^2+n_\downarrow^2+2n_\uparrow n_\downarrow$ into \eqref{eq:EU}:
\begin{align}
E_U&=Un_\uparrow n_\downarrow-\frac U2\left(n_\uparrow^2+n_\downarrow^2+2n_\uparrow n_\downarrow-n_\uparrow-n_\downarrow\right)\nonumber\\
&=\frac U2\sum_\sigma n_\sigma(1-n_\sigma).
\end{align}
The pair term has cancelled. What remains penalizes fractional occupation and vanishes when each spin occupation is 0 or 1.

Here one spin is present. Site A pays $\tfrac U2n(1-n)$, and site B pays the same amount. Together they pay
\begin{equation}
E_U^{A}+E_U^{B}=U\,n(1-n),
\end{equation}
which is $U/4$ in the symmetric state and zero in the localized states.

\subsection{The balance}

Let $\Delta E$ be the energy relative to the localized state. Adding the two contributions gives
\begin{equation}
\Delta E(n)=(U-C)\,n(1-n).
\label{eq:balance}
\end{equation}
It is legitimate to add the correction to an $E(n)$ that was already minimized at fixed $n$: the correction depends on $n$ alone, so it does not alter that minimization.

For $U<C$ the energy is lowest at $n=\tfrac12$. For $U=C$ it is the same for every $n$, as in the exact distant system. For $U>C$ the two localized states are lowest. The derivative shows how this happens:
\begin{equation}
\frac{d\Delta E}{dn}=(U-C)(1-2n).
\end{equation}
If $U>C$ and $n>\tfrac12$, the derivative is negative, so the fuller site attracts still more charge. A value of $U$ above $C$ therefore does more than remove the curvature error: it replaces a false preference for sharing by a false preference for localization.

\section{Finite distance and hopping}

\subsection{Repulsion between the two parts of the electron}

At a large but finite distance $R$, treat the charge clouds as spherical, non-overlapping and unpolarized. In atomic units, the attraction of each cloud to the other proton contributes $-n/R-(1-n)/R=-1/R$. The repulsion of the protons contributes $+1/R$. These terms cancel for every $n$.

The Hartree energy also contains the repulsion between the two clouds, $n(1-n)/R$. It is spurious, because both clouds belong to the same electron. A local exchange functional does not remove it, since the exchange energy of non-overlapping densities is a sum of separate site energies. With this term,
\begin{equation}
\Delta E(n)=D\,n(1-n),\qquad D=U-C+\frac1R .
\label{eq:D}
\end{equation}
Degeneracy now requires $U=C-1/R$. The curvature of the isolated site is the right value of $U$ in the limit $R\to\infty$; at finite $R$ it is too large.

\subsection{Competition with hopping}

Let the electron have real amplitudes $\sqrt n$ and $\sqrt{1-n}$ on the two sites, and let the hopping matrix element be $-t$ with $t>0$. The two cross terms in the expectation value add $-2t\sqrt{n(1-n)}$. Amplitudes of opposite sign would give $+2t\sqrt{n(1-n)}$ at the same occupations, which is higher, so equal signs suffice in the search for the minimum. Define $s=2\sqrt{n(1-n)}$, which runs from 0 for a localized electron to 1 for equal sharing. Then $n(1-n)=s^2/4$ and
\begin{equation}
\Delta E=\frac D4s^2-ts,\qquad \frac{d\Delta E}{ds}=\frac D2s-t.
\end{equation}
If $D\le 2t$, the derivative is negative for all $0\le s<1$, and the minimum is the symmetric state $s=1$. If $D>2t$, the derivative vanishes at $s=2t/D<1$, and this is a minimum because $D>0$. The occupations there solve $n(1-n)=t^2/D^2$, or $n^2-n+t^2/D^2=0$:
\begin{equation}
n=\frac12\left[1\pm\sqrt{1-\frac{4t^2}{D^2}}\right].
\label{eq:nmodel}
\end{equation}
The energy at this minimum is $t^2/D-2t^2/D=-t^2/D$. The symmetric state has energy $D/4-t$, which is higher by
\begin{equation}
\frac D4-t+\frac{t^2}D=\frac{(D/2-t)^2}{D}.
\end{equation}

Within this two-site model, localization begins at $D=2t$, that is, at
\begin{equation}
U=C-\frac1R+2t .
\end{equation}
Both shifts vanish on stretching, and the threshold tends to $U=C$. For constant curvature the electron is not completely localized at once above the threshold: the smaller occupation falls gradually to zero as $D/t$ grows. Both this gradual onset and the value $2t$ rely on the curvature being constant; the next section shows a functional for which they fail. At $D=0$, where the false dependence on $n$ is removed, any positive $t$ selects the symmetric state, as it should for a molecule with two equivalent protons.

The occupation depends only on the ratio $D/t$. As a model example, take $t=0.10$ eV and treat $D$ as a free parameter; the program omits $1/R$ and labels it $U-C$. This $t$ is not tied to a distance. For two protons the hopping decays exponentially with $R$, faster than $1/R$, so wherever $t$ matters the term $1/R$ must be kept in $D$. The threshold is $D=0.20$ eV. For $D=0.15$ eV the sites share equally. For $D=0.25$ eV, equation \eqref{eq:nmodel} gives
\begin{equation}
n=\frac12\left[1+\sqrt{1-\frac{4(0.10)^2}{(0.25)^2}}\right]
=\frac12(1+0.60)=0.80 .
\end{equation}
For $D=1.00$ eV the larger occupation is 0.99. Self-consistent iteration of the model reproduces these values, and a scan over all real amplitudes of equal sign confirms that they belong to the lowest energy.

\section{A hydrogen atom in the local spin-density approximation}

\subsection{The effective curvature}

A real functional need not have constant curvature. The local spin-density approximation, with Slater exchange and PW92 correlation in the aug-cc-pVTZ basis, gives for one hydrogen site $E(\tfrac12)=-7.871$ eV and $E(1)=-13.022$ eV, with $E(0)=0$. For the distant pair without $U$,
\begin{equation}
\Delta E\!\left(\tfrac12\right)=2(-7.871)-(-13.022)=-2.720\ \text{eV}.
\end{equation}
Equating this to $-C/4$ defines an effective curvature $C=10.88$ eV. The last digits depend on the basis: at the basis-set limit $E(\tfrac12)=-7.874$ eV, $E(1)=-13.026$ eV and $C=10.89$ eV. Choosing $U=C$ then costs $2.720$ eV at the midpoint, so the midpoint and the end points are degenerate by this definition. The intermediate occupations are not covered by it, and they show how well the constant-curvature picture works. Constant curvature would give $-10.88\times0.09=-0.98$ eV at $n=0.1$, whereas the functional gives $-0.88$ eV. With $U=C$ a remainder of $0.10$ eV is left. This is the largest remainder at the calculated occupations and amounts to about 4\% of the gain $C/4$.

One source of the variation can be seen with a frozen orbital shape. The Hartree energy is then $\tfrac12Jn^2$ and the Slater exchange energy of a single spin is $-Kn^{4/3}$, with positive constants $J$ and $K$. Their second derivative is
\begin{equation}
J-\frac43\cdot\frac13Kn^{-2/3}=J-\frac49Kn^{-2/3},
\end{equation}
which depends on $n$. Correlation and the relaxation of the orbital modify it further.

\subsection{A symmetric state that survives above the threshold}

The local curvature at $n=\tfrac12$, from a finite difference with step 0.1, is $12.03$ eV, larger than the effective $C$; smaller steps raise it by about $0.03$ eV. This has a consequence that \eqref{eq:balance} does not contain. At $U=C+1\ \text{eV}=11.88$ eV the localized states are lowest, $0.250$ eV below the symmetric state. Yet the same finite difference estimates the second derivative of the pair energy at the midpoint as
\begin{equation}
2(12.03-11.88)\ \text{eV}\approx0.3\ \text{eV}>0 ,
\end{equation}
where the factor 2 counts the sites and the correction contributes $-2U$. The symmetric state is still a shallow local minimum. The calculated energies agree: they rise from $0.250$ eV at $n=0.5$ to $0.252$ eV at $n=0.3$ before falling to zero at $n=0$. For this functional, a minimization started from equal sharing can therefore remain there although a localized state is lower. The converse holds below the threshold: at $U=C-1$ eV the energy at $n=0.1$ is still $0.009$ eV above that at $n=0$, so the localized state is a local minimum, with a barrier of about $0.03$ eV near $n=0.04$.

With two competing minima the onset of localization is a jump, unlike \eqref{eq:nmodel}. Add the hopping term $-2t\sqrt{n(1-n)}$ to these energies and define $D$ with the effective $C$. The symmetric state has energy $D/4-t$, while for small $t$ the nearly localized state gains very little from hopping, because its energy rises steeply with $n$. The two cross near $D=4t$ rather than $2t$. For $t=0.10$ eV the lowest state changes at $D\approx0.40$ eV from equal sharing to a smaller occupation of about $0.001$.

\subsection{The molecule at finite distance}

At $R=15$ bohr the intersite repulsion strength is $1/R=1.814$ eV. Equation \eqref{eq:D} with $U=0$ predicts that symmetric H$_2^+$ lies at
\begin{equation}
-\frac C4+\frac1{4R}=-2.720+0.454=-2.266\ \text{eV}
\end{equation}
relative to a separate hydrogen atom and proton. A molecular calculation with the same functional, in which the orbital is kept even under reflection in the midplane, gives $-2.266$ eV. The agreement was tested to $0.01$ eV, a margin left for polarization and overlap. In the larger aug-cc-pVQZ basis the molecular value is $-2.268$ eV.

The predicted $U$ for equal end-point and midpoint energies at this distance is $10.88-1.81=9.07$ eV. Polarization of the neutral atom by the proton lowers the end point by about $0.002$ eV and this value by about $0.01$ eV. Using the isolated-site value $10.88$ eV instead would put the symmetric state $0.45$ eV too high, even though the protons are 15 bohr apart.

\section{What the correction does not repair}

The correction vanishes at integer occupation, so it leaves the energy of the localized state unchanged. The local spin-density value $-13.02$ eV stays about $0.6$ eV above the exact nonrelativistic energy of hydrogen, which is half a hartree below zero, or about $-13.6$ eV. Setting $U=C$ makes the midpoint and the end points degenerate, leaving the remainder of up to $0.10$ eV found at the calculated occupations between them, but it does not restore the absolute energy. Exact exchange without correlation has no self-interaction for one electron; the same calculation with it gives zero curvature to the four decimals printed.

The value of $U$ also depends on how occupation is measured. Suppose a projector captures the same fraction $q$ of the charge on each site for every $n$. The occupations in the correction are then $qn$ and $q(1-n)$. Using $n^2+(1-n)^2=1-2n(1-n)$, the total correction is
\begin{align}
\frac U2\left\{q-q^2\left[n^2+(1-n)^2\right]\right\}
=\frac U2q(1-q)+q^2U\,n(1-n).
\end{align}
The first term is the same for all $n$. The second replaces $U$ by $q^2U$ in the balance, so degeneracy of distant sites requires $U=C/q^2$ if the orbital shapes are unaffected. A constant $q$ is an idealization, since the orbital changes with $n$. For the local spin-density orbitals of hydrogen, a hydrogen $1s$ projector gives $q=0.996$ at $n=\tfrac12$ and $0.998$ at $n=1$, but a sphere of radius 2 bohr gives $0.81$ and $0.74$, and the rule is then only a rough guide. The equality $U=C$ therefore refers to occupations that count the whole charge of a site. The numerical output lists the energies for the other occupations and values of $U$.

\section*{Computed results}
\begin{verbatim}
Hydrogen atom, LSDA (Slater + PW92), basis aug-cc-pvtz
E(n=1/2) of one site: -7.871 eV
E(n=1) of one site: -13.022 eV
effective curvature C from midpoint gain: 10.879 eV
local curvature at n=1/2: 12.025 eV
gain C/4 of symmetric state: 2.720 eV
cost U/4 at U=C: 2.720 eV
C with exact exchange only: 0.0000 eV (magnitude)
Distant pair, energies relative to localized state, in eV
n     U=0      U=C      U=C-1eV  U=C+1eV
0.0    0.000    0.000    0.000    0.000
0.1   -0.881    0.099    0.009    0.189
0.2   -1.660    0.081   -0.079    0.241
0.3   -2.242    0.042   -0.168    0.252
0.4   -2.599    0.011   -0.229    0.251
0.5   -2.720    0.000   -0.250    0.250
largest remainder at U=C: 0.099 eV
H2+ distance R: 15.0 bohr
intersite repulsion strength 1/R: 1.814 eV
H2+ minus H atom, molecular calculation: -2.266 eV
H2+ minus H atom, -C/4 + 1/(4R): -2.266 eV
U for equal end and midpoint energy at this R: 9.065 eV
Two-site model, hopping t: 0.10 eV
localization threshold of U-C, 2t: 0.20 eV
U-C = 0.10 eV: larger site occupation 0.5000
U-C = 0.15 eV: larger site occupation 0.5000
U-C = 0.25 eV: larger site occupation 0.8000
U-C = 0.50 eV: larger site occupation 0.9583
U-C = 1.00 eV: larger site occupation 0.9899
\end{verbatim}
